# Segregation profile of a dopant with a constant floating fraction

An impurity that prefers the surface of a growing crystal need not stay in the layer in which it arrives. Let layers $n=1,\dots,N$ be deposited with impurity site fraction $x_0$ on an impurity-free crystal, followed by an impurity-free cap. If a fixed fraction $R$ of the impurities in each layer moves up when that layer is covered, the final composition is

$$
x_n=\begin{cases} x_0\,(1-R^n), & 1\le n\le N,\\[2pt] x_0\,(1-R^N)\,R^{\,n-N}, & n>N. \end{cases}\tag{1}
$$

The fraction $R$ is retained by the moving surface, not by the crystal. If $R$ were the fraction left behind in the crystal, $1-R$ would replace $R$ in (1).

The movement is an exchange: an impurity swaps places with a host atom in the layer above, so the number of atoms in each layer is unchanged. I assume that

- the impurities are dilute, so that $R$ does not depend on their concentration;
- none desorb;
- exchange takes place between the top two layers alone, so a layer is frozen once two layers lie above it;
- newly deposited impurities do not move down. This last assumption is relaxed below.

## First derivation: the budget of the surface layer

Let $s_n$ be the impurity site fraction of layer $n$ while it is the surface. It has two sources: the flux, which supplies $x_0$, and the impurities that rose from layer $n-1$, which supply $Rs_{n-1}$. Hence

$$
s_n=x_0+R\,s_{n-1},\qquad s_0=0, \tag{2}
$$

where $s_0=0$ because the starting crystal is clean. When layer $n$ is covered, $Rs_n$ rises and the rest is buried:

$$
x_n=(1-R)\,s_n. \tag{3}
$$

Repeated use of (2) gives

$$
s_n=x_0\,(1+R+R^2+\dots+R^{n-1}).
$$

Call the bracket $G$. Subtracting $RG=R+R^2+\dots+R^n$ from $G$ cancels every term except the first of $G$ and the last of $RG$, so $(1-R)G=1-R^n$ and

$$
s_n=x_0\,\frac{1-R^n}{1-R},\qquad n\le N. \tag{4}
$$

Inserting this in (3) cancels the factor $1-R$ and gives the first line of (1).

In the cap the flux term is absent, so $s_n=Rs_{n-1}$ and $s_n=R^{\,n-N}s_N$. Equation (3) still holds, and therefore

$$
x_n=(1-R)R^{\,n-N}s_N=x_0(1-R^N)R^{\,n-N},
$$

which is the second line of (1).

Equations (3) and (4) also show why (1) applies to covered layers. If growth stops at layer $n$, that layer still holds $s_n$, which is larger than $x_n$ by the factor $1/(1-R)$.

## Second derivation: the history of one atom

Now follow a single impurity deposited in layer $m$. Each time its layer is covered, it rises with probability $R$ and is buried with probability $1-R$. To end in layer $n\ge m$ it must rise $n-m$ times and then be buried. If the successive trials are independent, the probability of this history is

$$
P(m\to n)=(1-R)\,R^{\,n-m}. \tag{5}
$$

The composition of layer $n$ is the sum of the contributions of all doped layers from which an atom can have come. For $n\le N$ these are $m=1,\dots,n$. With $k=n-m$, the number of rises,

$$
x_n=x_0\sum_{m=1}^{n}(1-R)R^{\,n-m}
=x_0(1-R)\sum_{k=0}^{n-1}R^k=x_0(1-R^n).
$$

This gives $1-R^n$ a direct meaning: it is the probability that an impurity is buried after fewer than $n$ rises. Layer 1 is poor in impurities because no earlier doped layer replaces those it loses.

For $n>N$ the sources are $m=1,\dots,N$, so $k$ runs from $n-N$ to $n-1$:

$$
x_n=x_0(1-R)\sum_{k=n-N}^{n-1}R^k
=x_0\left(R^{\,n-N}-R^{\,n}\right)=x_0(1-R^N)R^{\,n-N}.
$$

## What each derivation assumes

The budget needs the fraction of the whole surface content that rises. It does not ask whether the atoms act independently. It can therefore be kept when $R$ depends on the content: one replaces $Rs_{n-1}$ by $R(s_{n-1})\,s_{n-1}$ and iterates, although the sum is then no longer geometric. If impurities arriving in the new layer block sites, $R$ depends on the flux as well and must be evaluated with both. What it cannot describe, without further variables, is a rise probability that depends on how long an atom has been floating.

The history has the opposite strength. It needs the fate of an atom to be independent of how many others are present, but the atom may have a memory. If $f_k$ is any probability of burial after $k$ rises, the same sum gives

$$
x_n=x_0\sum_{k=0}^{n-1}f_k\quad(n\le N),\qquad
x_n=x_0\sum_{k=n-N}^{n-1}f_k\quad(n>N).
$$

Let $X_n$ be the profile of a deposition that never stops. The second sum is then $X_n-X_{n-N}$: the tail is the difference of two rising profiles. This relation requires independent atoms and unchanging growth conditions, but not a constant $R$. The geometric law (1) needs both independence from concentration and absence of memory.

## Limits and conservation

For $R\to0$, (1) becomes a sharp box. For $R$ close to 1 and $n(1-R)\ll1$, each of the $n$ terms in $G$ is close to 1, so $x_n\approx n(1-R)x_0$: the composition starts as a linear ramp.

In the cap, each layer multiplies the composition by $R$. With layer spacing $d$, writing $R^{\,j}=e^{-jd/\lambda}$ gives the decay length

$$
\lambda=-\frac{d}{\ln R}. \tag{6}
$$

The deficit $x_0-x_n=x_0R^n$ on the rising side has the same decay length. The total deficit in the doped layers is

$$
M=\sum_{n=1}^{N}x_0R^n=x_0\,\frac{R(1-R^N)}{1-R}. \tag{7}
$$

The sum over a thick cap is $x_0(1-R^N)(R+R^2+\dots)$, which is also $M$. Segregation moves impurities towards the surface but loses none.

The budget also shows how to sharpen the leading edge. The surface content is constant if it starts at its steady value $s_1=x_0/(1-R)$. The flux of layer 1 supplies $x_0$, so the extra amount to place on the clean crystal beforehand, in sites that belong to layer 1, is

$$
\frac{x_0}{1-R}-x_0=\frac{R}{1-R}\,x_0 .
$$

Every doped layer then has $x_n=x_0$. This holds for dilute impurities with a known, constant $R$ and no downward exchange. It does not remove the tail, which becomes $x_0R^{\,n-N}$.

## Where $R$ comes from, and downward exchange

Let $x$ be the impurity fraction of the layer just covered and $y$ that of the new surface. An upward swap needs an impurity below and a host atom above; a downward swap needs the reverse. If occupations in the two layers are uncorrelated,

$$
\frac{dx}{dt}=-p\,x(1-y)+q\,y(1-x), \tag{8}
$$

with upward rate $p$ and downward rate $q$. If a swap to the surface lowers the energy by $E_s$, detailed balance requires $q/p=e^{-E_s/k_BT}$.

For dilute impurities $1-x$ and $1-y$ are replaced by 1. Treat the new layer as complete at $t=0$, with flux content $f$. Then $x(0)=s_n$, and swaps conserve $x+y=s_n+f$. Substituting $y=s_n+f-x$ gives

$$
\frac{dx}{dt}=-(p+q)\,x+q\,(s_n+f).
$$

The stationary value is $q(s_n+f)/(p+q)$, and the distance from it decays as $e^{-(p+q)t}$. After the layer time $\tau$, with $E=e^{-(p+q)\tau}$,

$$
x(\tau)=s_nE+\frac{q}{p+q}(1-E)(s_n+f).
$$

The coefficient of $s_n$ is $E+\frac{q}{p+q}(1-E)=1-\frac{p}{p+q}(1-E)$. Thus $x(\tau)=(1-R)s_n+Df$, where

$$
R=\frac{p}{p+q}(1-E),\qquad D=\frac{q}{p+q}(1-E)=R\,e^{-E_s/k_BT}. \tag{9}
$$

$D$ is the fraction of newly deposited impurities that ends one layer below. The remaining fraction $1-D$ starts the history described by (5). For $0\le n<N$, layer $n$ therefore receives $Dx_0$ from the layer above it and $(1-D)$ times its previous content:

$$
x_n=x_0\left[D+(1-D)(1-R^n)\right]=x_0\left[1-(1-D)R^n\right]. \tag{10}
$$

For $n\ge N$ the layer above is undoped, and the earlier result is multiplied by $1-D$. Law (1) is the case $D=0$.

The opposite case is full equilibration, $(p+q)\tau\gg1$. Then $E\to0$ and $D=1-R$, so (10) becomes $x_0(1-R^{\,n+1})$. In the cap, $1-D=R$ gives $x_0(1-R^N)R^{\,n-N+1}$. The whole profile has the form (1), shifted by one layer towards the substrate.

## Example: a beryllium-doped box in GaAs

Take Be acceptors on the cation sites of GaAs(001), with $R=0.9$ and these settings:

- 40 doped layers, then 80 undoped layers;
- a temperature of 800 K and a layer time of 1 s;
- a lattice constant of 0.565 nm, so that $d=0.2825$ nm;
- a nominal concentration of $1.0\times10^{19}$ cm$^{-3}$.

The cubic cell contains four cation sites, which gives $2.218\times10^{22}$ sites per cm$^3$ and

$$
x_0=\frac{1.0\times10^{19}}{2.218\times10^{22}}=4.51\times10^{-4}.
$$

Equation (1) gives:

| Layer $n$ | $x_n/x_0$ |
|---:|---:|
| 1 | 0.100 |
| 5 | 0.410 |
| 10 | 0.651 |
| 20 | 0.878 |
| 40 | 0.985 |
| 41 | 0.887 |
| 50 | 0.344 |
| 60 | 0.120 |

The first layer thus contains $1.0\times10^{18}$ cm$^{-3}$, a tenth of the nominal value. Reaching 90% requires $R^n\le0.1$, or $n\ge\ln0.1/\ln0.9=21.9$. This means 22 layers, or 6.2 nm, more than half of the 11.3 nm box. The decay length is $\lambda=0.2825/0.1054=2.68$ nm.

At layer 40 the surface holds $s_{40}=0.985\,x_0/0.1=9.85\,x_0=4.4\times10^{-3}$. By (7), the displaced amount is $0.9\times9.85\,x_0=8.87\,x_0$. Relative to the $40\,x_0$ deposited, this is 22%. Of the nominal dose of $1.13\times10^{13}$ cm$^{-2}$, about $2.5\times10^{12}$ cm$^{-2}$ ends in the cap.

### Size of the neglected effects

For downward exchange, take $E_s=0.25$ eV. With $k_BT=0.0689$ eV, $q/p=e^{-3.626}=0.0266$ and $D=0.9\times0.0266=0.024$. Equation (10) raises layer 1 from $0.100\,x_0$ to $0.122\,x_0$. That is a large relative change in a nearly empty layer, but no layer changes by more than $0.024\,x_0$.

The same $E_s$ limits $R$. Since $1-E<1$, (9) gives $R<1/(1+q/p)=0.974$. The chosen $R=0.9$ corresponds to $p=2.51$ s$^{-1}$ and $q=0.067$ s$^{-1}$.

Site blocking is the effect of the factors $1-y$ and $1-x$ in (8). Numerical integration of (8), layer by layer with these rates, changes the dilute two-way profile by about $0.003\,x_0$ at the worst layer. The surface is less than half a percent occupied, so this correction is small.

Bulk diffusion can matter more, depending on the diffusivity. With diffusivity $D_b$ and growth time $t=120$ s, the diffusion length is $\sqrt{2D_bt}$. Smoothing profile (1) with a Gaussian of this width gives every layer the full growth time, which is more than it had. For $D_b=10^{-17}$ cm$^2$/s the length is 0.49 nm and the largest change is $0.06\,x_0$. For $10^{-16}$ cm$^2$/s they are 1.5 nm and $0.17\,x_0$.

### The model beside real growth

The temperature, growth rate and doping level lie within the range accessible to molecular beam epitaxy of GaAs. The values of $R$ and $E_s$ are round model parameters, not measurements on Be; $R=0.9$ was chosen to give a smear of a few nanometres and may be well above the value in a given growth run. The two diffusivities are rough as well. Be diffuses faster at high hole density, so a constant $D_b$ is a further simplification. For the two values used, the smoothing estimate above, which overstates the diffusion time of the upper layers but hardly that of the leading edge, and is therefore only slightly too large, changes the profile by roughly 6 and 17% of the nominal concentration at the worst layer. The shape of a measured profile may therefore reflect diffusion as well as segregation.

Where no surface charge or contact depletes the holes, the hole profile is smoother than the Be profile. For a non-degenerate gas of density $p_h$, the screening length is $\sqrt{\epsilon k_BT/(e^2p_h)}$. With a relative permittivity of about 13, full ionization and $p_h=10^{19}$ cm$^{-3}$, it is about 1.4 nm at 300 K. Holes in GaAs begin to be degenerate at this density, so the value is only an estimate; Fermi–Dirac statistics with a density-of-states mass near $0.5\,m_e$ raise it to about 1.6 nm. It is about half of $\lambda$ and several layer spacings, so an electrical measurement does not reproduce (1) layer by layer. In this example the box also ends only 22.6 nm below the surface. If the Fermi level is pinned there 0.5 to 0.7 eV above the valence-band edge, surface depletion removes about $2\times10^{12}$ holes per cm$^2$, comparable to the Be dose in the cap. The hole density between layers 50 and 60 then falls over 1 to 1.5 nm, more steeply than the Be tail.

## Failure at a crowded surface

Equation (4) tends to $s=x_0/(1-R)$. If $x_0>1-R$, the law eventually predicts more than one impurity per surface site, which site exchange cannot produce. The failure begins earlier, because an impurity cannot swap upwards into a site that already holds an impurity.

Take $x_0=0.1$, $R=0.9$ and 60 doped layers, with $q=0$ and $p\tau=-\ln(1-R)$, so that the dilute limit reproduces $R$. Law (4) gives a surface content of 0.998 at layer 60. Numerical integration of (8) gives 0.46. The buried amount is the deposited amount minus the surface content, so the lower surface content means that more has been incorporated than (1) predicts. On the rising side (1) is too low by up to $0.32\,x_0$, at layer 8. If an undoped cap follows, (1) is too high in the tail by up to $0.35\,x_0$, at layer 63. At such concentrations the budget must be iterated with the full exchange rate; the independent-atom history no longer applies.

Numerical values quoted here were computed with a short program.
